Peak junction temperature under a periodic pulse train

A power transistor that carries rectangular pulses heats up in each pulse and cools between pulses. This page derives the highest junction temperature reached once the temperature repeats from period to period, and turns it into the thermal limit on drain-source voltage and drain current.


1. Premises and notation

(a) The case of the package is held at a constant temperature Tc. The junction temperature is Tj, and its rise is θ = Tj − Tc.

(b) The heat path from junction to case is linear and does not change with time. One temperature Tj stands for the whole die.

(c) The path is described by a Foster network: stages in series, each a thermal resistance Ri > 0 in parallel with a thermal capacitance Ci > 0. The time constant of a stage is τi = Ri·Ci. The same heat flow P(t) enters every stage, and θ is the sum of the stage contributions θi. Only this sum is identified with a temperature rise of the device.

(d) The dissipated power is rectangular: P(t) = P > 0 during a pulse of width tp, and zero for the rest of the period Tp, with 0 < tp < Tp. The duty ratio is D = tp/Tp.

(e) The circuit fixes the voltage V and the current I during the pulse, so that P = V·I does not depend on Tj.

The total thermal resistance is Rth = Σ Ri. All sums run over the stages.


2. One stage at constant power

The heat flow into a stage divides between its capacitance and its resistance:

  Ci·dθi/dt + θi/Ri = P(t).

Multiplication by Ri gives

  τi·dθi/dt + θi = Ri·P(t).   (1)

While the power has the constant value P, the solution that starts from θi(t0) is

  θi(t) = Ri·P + [θi(t0) − Ri·P]·exp(−(t − t0)/τi).   (2)

Substitution confirms it: the exponential part cancels on the left of (1), and Ri·P remains. With P = 0 the same formula describes cooling.

For a constant power switched on at t = 0 in a network with all θi = 0, the rise per unit power follows by summing (2):

  Zth(t) = Σ Ri·[1 − exp(−t/τi)].   (3)

This is the single-pulse thermal impedance. It grows from 0 towards Rth.


3. The periodic state

Let a pulse start at t = 0. Call ai the value of θi at the start of the pulse and bi its value at the end. Three abbreviations keep the algebra short:

  ui = exp(−tp/τi),
  wi = exp(−(Tp − tp)/τi),
  vi = exp(−Tp/τi) = ui·wi.

All three lie between 0 and 1.

Equation (2) over the pulse gives

  bi = Ri·P·(1 − ui) + ai·ui.   (4)

Equation (2) with zero power over the pause gives the value at the start of the next pulse. In the periodic state this value equals ai:

  ai = bi·wi.   (5)

Insert (5) in (4) and use ui·wi = vi:

  bi·(1 − vi) = Ri·P·(1 − ui),

  bi = Ri·P·(1 − ui)/(1 − vi).   (6)


4. The periodic state is reached from any start

Let bi(N) be the value of θi at the end of pulse number N, for an arbitrary starting temperature. One pause followed by one pulse turns it into

  bi(N+1) = Ri·P·(1 − ui) + vi·bi(N).

The periodic value (6) satisfies the same relation with bi on both sides. Subtraction leaves

  bi(N+1) − bi = vi·[bi(N) − bi].

Since 0 < vi < 1, the deviation shrinks by the factor vi in each period and tends to zero. The periodic state is therefore unique.

For a start with all θi = 0, the first pulse ends at bi(1) = Ri·P·(1 − ui) = bi·(1 − vi). Repeated use of the relation above then gives

  bi(N) = bi·(1 − viᴺ).   (7)

Every pulse end during this warm-up lies below the periodic value.


5. The peak falls at the end of the pulse

The maximum of a sum is the sum of the maxima if all terms peak at the same instant. This has to be shown for the stages.

From (5) and (6), ai = Ri·P·(wi − vi)/(1 − vi), so that

  Ri·P − ai = Ri·P·(1 − wi)/(1 − vi) > 0.

Each stage thus starts the pulse below its final value Ri·P, and by (2) it rises throughout the pulse. During the pause it is positive and decays. Every θi has its maximum at the end of the pulse and its minimum at the start, whatever its time constant.

Summing (6) gives the peak rise:

  ΔTpk = P·Σ Ri·[1 − exp(−tp/τi)]/[1 − exp(−Tp/τi)].   (8)

It is convenient to write this as ΔTpk = P·Zrep, with the repetitive thermal impedance

  Zrep(tp, Tp) = Σ Ri·[1 − exp(−tp/τi)]/[1 − exp(−Tp/τi)].   (9)

Here P is the power during the pulse, not its average over the period.

The peak-to-valley swing is the sum of bi − ai = bi·(1 − wi):

  ΔTsw = P·Σ Ri·(1 − ui)·(1 − wi)/(1 − vi).   (10)


6. Mean rise and the two limits

Mean rise. Integrate (1) over one period of the periodic state. The derivative contributes nothing, because θi returns to its starting value. The mean of θi is then Ri·P·tp/Tp, and the mean junction rise is

  ΔTav = D·P·Rth.   (11)

High frequency at fixed duty ratio. Set x = Tp/τi, so that tp/τi = D·x. For small x,

  1 − exp(−D·x) = D·x·(1 − D·x/2 + …),
  1 − exp(−x) = x·(1 − x/2 + …).

Their quotient is

  [1 − exp(−D·x)]/[1 − exp(−x)] = D + D·(1 − D)·x/2 + …   (12)

As Tp → 0, each stage contributes D·P·Ri, and the peak tends to the mean rise D·P·Rth. The first correction follows from the second term of (12) and Ri/τi = 1/Ci:

  ΔTpk − ΔTav ≈ P·D·(1 − D)·(Tp/2)·Σ 1/Ci.   (13)

This first-order form rests on Tp being small against every τi.

Single pulses. Keep tp fixed and let Tp → ∞. The denominators in (8) tend to 1, and

  ΔTpk → P·Σ Ri·[1 − exp(−tp/τi)] = P·Zth(tp).   (14)

Each pulse then starts from the case temperature.


7. Bounds from the single-pulse curve

Equation (9) needs all Ri and τi. Bounds on Zrep follow from Rth and the single value Zth(tp).

Lower bounds. The denominators in (9) are smaller than 1, hence Zrep > Zth(tp). The function 1 − exp(−y) is strictly concave and vanishes at y = 0, so its value at D·x exceeds D times its value at x. Hence Zrep > D·Rth.

Upper bound. The function exp(y) is strictly convex, and D·x is the weighted mean of x and 0 with weights D and 1 − D. Therefore

  exp(D·x) < D·exp(x) + 1 − D.

Multiply by exp(−(1 + D)·x):

  exp(−x) < D·exp(−D·x) + (1 − D)·exp(−(1 + D)·x).

Add 1 − exp(−D·x) − exp(−x) to both sides. The right side then factors:

  1 − exp(−D·x) < [1 − exp(−x)]·[1 − (1 − D)·exp(−D·x)].

Division by 1 − exp(−x) bounds the quotient in (9) by 1 − (1 − D)·exp(−D·x), which equals D + (1 − D)·[1 − exp(−D·x)]. Summing over the stages with weights Ri gives

  Zrep < D·Rth + (1 − D)·Zth(tp).   (15)

A design that uses the right side of (15) in place of Zrep overestimates the peak temperature and is therefore on the safe side within the premises.


8. The thermal line of the safe operating area

The forward-bias safe operating area (FBSOA) is the region of the V–I plane that is permitted while the transistor conducts. Let Tmax be the highest permitted junction temperature and ΔTmax = Tmax − Tc. The condition ΔTpk ≤ ΔTmax with P = V·I reads V·I·Zrep ≤ ΔTmax. Its boundary is

  V·I = ΔTmax/Zrep(tp, Tp)   for a pulse train,   (16)

  V·I = ΔTmax/Zth(tp)   for single pulses.   (17)

With log I plotted against log V, each boundary is a straight line of slope −1. Because Zrep > Zth(tp), the line for a pulse train lies below the line for single pulses of the same width.


9. Illustration: a MOSFET at high switching frequency

Take a model silicon MOSFET in a TO-220 package, driven with 100000 pulses per second at a duty ratio D = 0.3. The period is Tp = 1.00 × 10⁻⁵ s and the pulse width is tp = 3.00 × 10⁻⁶ s.

The Foster network has four stages with these assumed parameters:

  stage 1: R = 0.02 K/W, τ = 10⁻⁵ s
  stage 2: R = 0.08 K/W, τ = 10⁻⁴ s
  stage 3: R = 0.3 K/W, τ = 10⁻³ s
  stage 4: R = 0.6 K/W, τ = 10⁻² s

Their resistances add up to Rth = 1.00 K/W. Also assumed are a pulse power P = 120 W, a case temperature Tc = 350 K and a limit Tmax = 420 K.

Impedances. The quotients in (9) are 0.4100, 0.3106, 0.3011 and 0.3001 for stages 1 to 4. Weighted with the resistances they give

  Zrep = 0.3034 K/W.

The single-pulse value from (3) is Zth(tp) = 0.00863 K/W. The upper bound (15) is 0.3060 K/W, which lies above Zrep as required.

Temperatures. Equation (8) gives a peak rise

  ΔTpk = 36.41 K,

so the junction peaks at 386.4 K. The mean rise from (11) is 36.00 K. The peak exceeds the mean by 0.411 K, against 0.398 K from the first-order formula (13). The peak-to-valley swing from (10) is 0.788 K. For this model the average power sets most of the peak rise.

Safe operating area. The permitted rise is ΔTmax = 70.0 K. Equation (16) gives V·I = 231 W for the pulse train, whereas (17) gives V·I = 8110 W for single pulses of the same width. At an assumed drain-source voltage of 50 V during the pulse, the thermal line for the pulse train permits a drain current of

  I = 4.61 A.